# Methylene proton couplings in cyclic π radicals: the Whiffen rule: a program that tests the result

```python
"""Whiffen rule for a CH2 group bridging the ends of a conjugated chain.
Result under test: a_direct = B cos(theta)^2 (c_first + c_last)^2.
c_first, c_last: singly occupied orbital coefficients on the flanking carbons;
theta: dihedral angle between flank p axis and C-H bond; B: one-flank constant.
Hueckel diagonalization tests the algebra; unrestricted B3LYP tests the physics.
Hueckel energies are in |beta|; contact couplings are in gauss.
"""
import numpy as np
from scipy import constants as const
from pyscf import gto, dft, scf, lib

lib.num_threads(1)
BASIS = {"C": "6-31g", "H": "6-311g"}
BOHR_M = const.physical_constants["Bohr radius"][0]
BOHR_A = BOHR_M * 1e10
G_PROTON = const.physical_constants["proton g factor"][0]
MU_N = const.physical_constants["nuclear magneton"][0]
GAUSS_PER_DENSITY = (2 / 3 * const.mu_0 * G_PROTON * MU_N
                     / BOHR_M**3 * 1e4)


# ---------- Hueckel model ----------
def chain_orbital(n, index):
    matrix = -(np.eye(n, k=1) + np.eye(n, k=-1))
    energy, vectors = np.linalg.eigh(matrix)
    return energy[index], vectors[:, index]


def proton_density(n, index, flank_coupling, k, h_level):
    """Density on one H; the CH2 group adds one level below the SOMO."""
    matrix = np.zeros((n + 2, n + 2))
    matrix[:n, :n] = -(np.eye(n, k=1) + np.eye(n, k=-1))
    for end in {0, n - 1}:
        matrix[end, n] = matrix[n, end] = -flank_coupling
    matrix[n, n + 1] = matrix[n + 1, n] = -k
    matrix[n + 1, n + 1] = h_level
    vectors = np.linalg.eigh(matrix)[1]
    return vectors[n + 1, index + 1]**2 / 2


K_GROUP, FLANK = 2.5, 0.8
cases = [("one flank", 1, 0), ("allyl", 3, 1), ("pentadienyl", 5, 2),
         ("heptatrienyl", 7, 3), ("butadiene cation", 4, 1),
         ("butadiene anion", 4, 2)]
factors = {}
print("Hueckel: c_first, c_last, (sum)^2, sum of squares (no unit)")
for name, n, index in cases:
    energy, c = chain_orbital(n, index)
    c = c * np.sign(c[0])
    amplitude = c[0] if n == 1 else c[0] + c[-1]
    additive = c[0]**2 if n == 1 else c[0]**2 + c[-1]**2
    factors[name] = (amplitude**2, additive)
    weak, h_level = 0.01, 0.5
    found = proton_density(n, index, weak, K_GROUP, h_level) / weak**2
    mixing = K_GROUP / (energy * (energy - h_level) - K_GROUP**2)
    assert abs(found - mixing**2 * amplitude**2 / 2) < 2e-4
    if n % 2:
        assert abs(c[-1] - (-1)**((n - 1) // 2) * c[0]) < 1e-10
        full = proton_density(n, index, FLANK, K_GROUP, 0.0)
        strength = FLANK**2 * amplitude**2
        assert abs(full - strength / (2 * (K_GROUP**2 + strength))) < 1e-10
    print(f"  {name:17s} {c[0]:.4f} {c[-1]:+.4f} "
          f"{amplitude**2:.4f} {additive:.4f}")
one = proton_density(1, 0, FLANK, K_GROUP, 0.0)
two = proton_density(5, 2, FLANK, K_GROUP, 0.0)
print(f"Model couplings: flank {FLANK}, C-H group {K_GROUP} |beta|")
print(f"H density, one flank: {one:.5f}; pentadienyl: {two:.5f}")
print(f"Their ratio at this finite coupling: {two / one:.4f}")


# ---------- geometries, angstrom ----------
def unit(v):
    return v / np.linalg.norm(v)


def bridged_ring(ring_xy, hch_degrees):
    """First ring atom is CH2; y -> -y exchanges the two flanks."""
    ring = np.array([[x, y, 0.0] for x, y in ring_xy])
    half = np.radians(hch_degrees / 2)
    atoms = [("C", r) for r in ring]
    for side in (1, -1):
        direction = np.array([-np.cos(half), 0, side * np.sin(half)])
        atoms.append(("H", ring[0] + 1.10 * direction))
    for j in range(1, len(ring)):
        left, right = ring[j - 1], ring[(j + 1) % len(ring)]
        outward = -unit(unit(left - ring[j]) + unit(right - ring[j]))
        atoms.append(("H", ring[j] + 1.085 * outward))
    return atoms


def ethyl(first_theta):
    methyl = np.array([1.49, 0.0, 0.0])
    atoms = [("C", np.zeros(3)), ("C", methyl)]
    tilt = np.radians(111)
    for step in (0, 120, 240):
        t = np.radians(first_theta + step)
        direction = np.array([-np.cos(tilt), np.sin(tilt) * np.sin(t),
                              np.sin(tilt) * np.cos(t)])
        atoms.append(("H", methyl + 1.10 * direction))
    for side in (1, -1):
        atoms.append(("H", 1.085 * np.array([-0.5, side * 0.75**0.5, 0])))
    return atoms


def cos2_dihedral(flank, methylene, hydrogen):
    axis, bond = unit(methylene - flank), hydrogen - methylene
    across = unit(bond - np.dot(bond, axis) * axis)
    return across[2]**2


# ---------- electronic structure ----------
def radical(atoms, flanks, protons):
    mol = gto.M(atom=[(s, tuple(r)) for s, r in atoms], basis=BASIS,
                spin=1, unit="Angstrom", verbose=0)
    mf = dft.UKS(mol)
    mf.xc, mf.grids.level, mf.conv_tol = "b3lyp", 1, 1e-9
    mf.kernel()
    assert mf.converged
    alpha, beta = mf.make_rdm1()
    value, vector = np.linalg.eigh(mol.intor("int1e_ovlp"))
    root = (vector * np.sqrt(value)) @ vector.T
    inverse = (vector / np.sqrt(value)) @ vector.T
    occupation, natural = np.linalg.eigh(root @ (alpha + beta) @ root)
    pick = np.argmin(abs(occupation - 1))
    assert abs(occupation[pick] - 1) < 1e-5
    orthogonal = natural[:, pick]
    orbital = inverse @ orthogonal
    xyz = mol.atom_coords()
    ao = mol.eval_gto("GTOval_sph", xyz[protons])
    total = np.einsum("pi,ij,pj->p", ao, alpha - beta, ao)
    above = xyz[flanks] + np.array([0, 0, 0.5 / BOHR_A])
    slices = mol.aoslice_by_atom()
    share = [np.sum(orthogonal[slices[i, 2]:slices[i, 3]]**2)
             for i in flanks]
    return {"direct": GAUSS_PER_DENSITY * (ao @ orbital)**2,
            "total": GAUSS_PER_DENSITY * total,
            "lobes": mol.eval_gto("GTOval_sph", above) @ orbital,
            "share": np.array(share), "s2": mf.spin_square()[0]}


atom = gto.M(atom="H 0 0 0", basis=BASIS, spin=1, verbose=0)
atom_mf = scf.UHF(atom).run()
atom_dm = atom_mf.make_rdm1()
atom_ao = atom.eval_gto("GTOval_sph", np.zeros((1, 3)))[0]
atom_a = GAUSS_PER_DENSITY * (atom_ao @ (atom_dm[0] - atom_dm[1]) @ atom_ao)
atom_limit = GAUSS_PER_DENSITY / np.pi
assert abs(atom_a / atom_limit - 1) < 0.15
print(f"H atom contact coupling: basis {atom_a:.1f} G, "
      f"nonrelativistic limit {atom_limit:.1f} G")

ethyl_30 = radical(ethyl(30), [0], [2, 3, 4])
ethyl_0 = radical(ethyl(0), [0], [2, 3, 4])
B = ethyl_30["direct"][0] / 0.75
print("Ethyl: theta (deg), direct and total coupling (G)")
for data, start in ((ethyl_30, 30), (ethyl_0, 0)):
    for j in range(3):
        theta = start + 120 * j
        predicted = B * np.cos(np.radians(theta))**2
        assert abs(data["direct"][j] - predicted) < 0.10 * B
        print(f"  {theta:3d} {data['direct'][j]:7.2f} "
              f"{data['total'][j]:7.2f}")
print(f"One-flank direct constant B: {B:.2f} G")
print(f"Ethyl orbital share on radical carbon: {ethyl_30['share'][0]:.4f}")

half = np.radians(56)
x1, y1 = 1.51 * np.cos(half), 1.51 * np.sin(half)
y2 = 1.42 * np.sin(np.pi / 3)
x2 = x1 + np.sqrt(1.37**2 - (y1 - y2)**2)
six = bridged_ring([(0, 0), (x1, y1), (x2, y2), (x2 + 0.71, 0),
                    (x2, -y2), (x1, -y1)], 105)
half = np.radians(43.5)
x1, y1 = 1.53 * np.cos(half), 1.53 * np.sin(half)
four = bridged_ring([(0, 0), (x1, y1),
                     (x1 + np.sqrt(1.39**2 - y1**2), 0), (x1, -y1)], 109)

results = {}
for name, atoms, size, chain in (
        ("Cyclohexadienyl", six, 6, "pentadienyl"),
        ("Cyclobutenyl", four, 4, "allyl")):
    data = radical(atoms, [1, size - 1], [size, size + 1])
    cos2 = cos2_dihedral(atoms[1][1], atoms[0][1], atoms[size][1])
    whiffen, additive = [B * cos2 * f for f in factors[chain]]
    signed = np.sqrt(data["share"]) * np.sign(data["lobes"])
    refined = B * cos2 * signed.sum()**2 / ethyl_30["share"][0]
    direct, total = data["direct"].mean(), data["total"].mean()
    assert np.ptp(data["total"]) < 0.05
    results[name] = (direct, total, whiffen, additive, refined, data)
    print(f"{name}: theta {np.degrees(np.arccos(cos2**0.5)):.2f} deg, "
          f"cos^2 {cos2:.4f}, <S^2> {data['s2']:.4f}")
    print(f"  flank orbital shares: {data['share'][0]:.4f}, "
          f"{data['share'][1]:.4f}")
    print(f"  lobe ratio, last/first flank: "
          f"{data['lobes'][1] / data['lobes'][0]:+.4f}")
    print(f"  Whiffen, Hueckel coefficients: {whiffen:.2f} G")
    print(f"  additive densities, Hueckel: {additive:.2f} G")
    print(f"  Whiffen, computed flank shares: {refined:.2f} G")
    print(f"  B3LYP direct: {direct:.2f} G")
    print(f"  B3LYP spin polarization: {total - direct:+.2f} G")
    print(f"  B3LYP total: {total:+.2f} G = {total / 10:+.3f} mT")

direct, total, whiffen, additive, refined, data = results["Cyclohexadienyl"]
assert abs(data["lobes"][1] / data["lobes"][0] - 1) < 1e-3
assert abs(direct / whiffen - 1) < 0.25
assert abs(direct / refined - 1) < 0.25
assert abs(direct - whiffen) < abs(direct - additive)
assert abs(total / 48 - 1) < 0.25  # rough measured size, idealized geometry
direct, total, whiffen, additive, refined, data = results["Cyclobutenyl"]
assert abs(data["lobes"][1] / data["lobes"][0] + 1) < 1e-3
assert direct < 0.01 and whiffen < 1e-8
assert abs(total) < 0.25 * additive
print("done: every assertion held")
```

Printed output:

```
Hueckel: c_first, c_last, (sum)^2, sum of squares (no unit)
  one flank         1.0000 +1.0000 1.0000 1.0000
  allyl             0.7071 -0.7071 0.0000 1.0000
  pentadienyl       0.5774 +0.5774 1.3333 0.6667
  heptatrienyl      0.5000 -0.5000 0.0000 0.5000
  butadiene cation  0.6015 -0.6015 0.0000 0.7236
  butadiene anion   0.6015 +0.6015 1.4472 0.7236
Model couplings: flank 0.8, C-H group 2.5 |beta|
H density, one flank: 0.04644; pentadienyl: 0.06007
Their ratio at this finite coupling: 1.2933
H atom contact coupling: basis 458.5 G, nonrelativistic limit 507.7 G
Ethyl: theta (deg), direct and total coupling (G)
   30   26.07   39.36
  150   26.07   39.36
  270    0.00    1.60
    0   35.14   52.04
  120    8.51   14.15
  240    8.51   14.15
One-flank direct constant B: 34.76 G
Ethyl orbital share on radical carbon: 0.9259
Cyclohexadienyl: theta 32.46 deg, cos^2 0.7119, <S^2> 0.7926
  flank orbital shares: 0.2549, 0.2549
  lobe ratio, last/first flank: +1.0000
  Whiffen, Hueckel coefficients: 32.99 G
  additive densities, Hueckel: 16.50 G
  Whiffen, computed flank shares: 27.25 G
  B3LYP direct: 32.95 G
  B3LYP spin polarization: +16.59 G
  B3LYP total: +49.55 G = +4.955 mT
Cyclobutenyl: theta 26.15 deg, cos^2 0.8058, <S^2> 0.7813
  flank orbital shares: 0.5000, 0.5000
  lobe ratio, last/first flank: -1.0000
  Whiffen, Hueckel coefficients: 0.00 G
  additive densities, Hueckel: 28.01 G
  Whiffen, computed flank shares: 0.00 G
  B3LYP direct: 0.00 G
  B3LYP spin polarization: +6.63 G
  B3LYP total: +6.63 G = +0.663 mT
done: every assertion held
```
